# Uniform strain in an ellipsoidal inclusion

## Statement and conventions

Small strains; repeated indices are summed; commas denote derivatives. An unbounded homogeneous medium has stiffness $C_{ijkl}$ with the full index symmetries, positive definite on strains. The ellipsoid $E$ is $q(x)<1$, where $q(x)=\sum_i x_i^2/a_i^2$; its volume is $V=4\pi a_1a_2a_3/3$ and its indicator function is $\chi$. Inside $E$ there is a uniform stress-free strain (eigenstrain) $e^*$. The total strain is $e$, and the stress is

$$\sigma_{ij}=C_{ijkl}(e_{kl}-e^*_{kl}\chi),\qquad \sigma_{ij,j}=0 .$$

For a unit vector $n$ define

$$Q_{ik}=C_{ijkl}n_jn_l,\quad \Omega=Q^{-1},\quad \zeta(n)=\Big(\sum_i a_i^2n_i^2\Big)^{1/2},$$

$$\Gamma_{ijmn}(n)=\operatorname{sym}_{ij}\,[\,n_jn_l\Omega_{ik}(n)\,]\,C_{klmn},$$

where $\operatorname{sym}_{ij}$ is half the sum of the expression and its copy with $i,j$ exchanged. In $\Gamma_{ijmn}$ and $C_{klmn}$ the subscript $n$ is an index; with one subscript, $n_j$ is a component of the vector.

**Theorem.** For every $x$ in the interior of $E$, $e=Se^*$ with the constant tensor

$$S_{ijmn}=\frac{a_1a_2a_3}{4\pi}\int_{|n|=1}\frac{\Gamma_{ijmn}(n)}{\zeta(n)^3}\,dn ,$$

and the elastic energy of the whole medium is

$$W=\frac V2\,e^*:C:(I-S):e^* ,$$

where $I$ is the identity on symmetric tensors.

## Route 1: Fourier transform and plane sections

**1. Strain in Fourier space.** Let $\hat f(k)=\int f\,e^{-ik\cdot x}dV$ and $k=pn$ with $p=|k|$. Equilibrium becomes

$$p^2Q_{ik}\hat u_k=-ip\,n_jC_{ijmn}e^*_{mn}\hat\chi .$$

Solve for $\hat u$, multiply by $ip\,n_j$ and symmetrise:

$$\hat e=\Gamma(n)e^*\,\hat\chi .$$

$\Gamma$ is bounded and $\chi$ is square integrable, so $e$ is square integrable. The solution is unique in that class: the difference of two solutions obeys $Q\hat u=0$ for $k\ne0$, so its strain vanishes.

**2. Radial integral.** Let $A(s,n)$ be the area of the section of $E$ by the plane $n\cdot x=s$. Then $\hat\chi(pn)=\int A(s,n)e^{-ips}ds$. Since $\Gamma(-n)=\Gamma(n)$, the integral over $p>0$ can be replaced by half the integral over all real $p$. The factor $p^2$ of the volume element acts as $-\partial_s^2$. Hence, as distributions,

$$e(x)=-\frac1{8\pi^2}\int_{|n|=1}\Gamma(n)e^*\,A''(n\cdot x,n)\,dn .$$

**3. Section area.** Put $x_i=a_iy_i$. $E$ becomes the unit ball, and the plane lies at distance $|s|/\zeta$ from its centre. Comparing volumes of thin slices gives

$$A(s,n)=\frac{\pi a_1a_2a_3}{\zeta}\Big(1-\frac{s^2}{\zeta^2}\Big),\qquad |s|\le\zeta,$$

and $A=0$ beyond. So $A''=-2\pi a_1a_2a_3/\zeta^3$ for $|s|<\zeta$, with delta functions at $s=\pm\zeta$.

**4. Interior points.** If $q(x)<1$, the Cauchy–Schwarz inequality gives $|n\cdot x|\le\zeta\sqrt{q(x)}<\zeta$ for every $n$. No delta function is reached, and $A''$ does not depend on $x$. Insertion in step 2 gives $e=Se^*$ with the stated $S$.

**5. Energy.** Write $\tau_k=n_lC_{klmn}e^*_{mn}$ and $b=\Omega\tau$. Then $\Gamma e^*=\operatorname{sym}(b\otimes n)$, and

$$(\Gamma e^*):C:(\Gamma e^*)=b\cdot Qb=\tau\cdot\Omega\tau=e^*:C:\Gamma e^* .$$

Parseval's theorem then gives

$$W=\frac12\int\frac{d^3k}{(2\pi)^3}\,|\hat\chi|^2\,e^*:C:(I-\Gamma):e^* .$$

Again by Parseval, $\int|\hat\chi|^2\,\Gamma e^*\,d^3k/(2\pi)^3=\int\chi e\,dV=VSe^*$, and the same integral without $\Gamma$ gives $Ve^*$. The energy formula follows.

## Route 2: shells, chords and the interface jump

No Fourier transform is used.

**1. Kernel.** Let $G$ be the Green tensor that vanishes at infinity, $C_{ijkl}G_{km,lj}+\delta_{im}\delta(x)=0$. By uniqueness it is even and $G(\beta x)=G(x)/\beta$ for $\beta>0$. Eigenstrain $e^*$ in a region $B$ acts as a body force $-C_{klmn}e^*_{mn}\chi_{B,l}$. At points outside the closure of $B$,

$$e(x)=\int_B P(x-x')e^*\,dV',\qquad P_{ijmn}=-\operatorname{sym}_{ij}[G_{ik,jl}]\,C_{klmn}.$$

$P$ is even and homogeneous of degree $-3$. Integrate it over $1<|x|<R$. Gauss's theorem gives the difference of two surface integrals of first derivatives of $G$, which have degree $-2$, so the integrals cancel. Polar coordinates give $\ln R\int P(\omega)d\omega$. Hence

$$\int_{|\omega|=1}P(\omega)\,d\omega=0 .$$

**2. A shell causes no strain in its cavity.** Let $D$ be the shell between $E$ and its enlargement $\beta E$, $\beta>1$, with eigenstrain $e^*$ in $D$. From $x$ inside $E$, the ray along $\omega$ enters $D$ at distance $r(\omega)$ and leaves at $R(\omega)$. The strain at $x$ is

$$\int P(\omega)e^*\ln\frac{R(\omega)}{r(\omega)}\,d\omega .$$

The numbers $r(\omega)$ and $-r(-\omega)$ are the roots of the quadratic $q(x+r\omega)=1$. Their product gives

$$r(\omega)r(-\omega)=\frac{1-q(x)}{q(\omega)},\qquad R(\omega)R(-\omega)=\frac{\beta^2-q(x)}{q(\omega)} .$$

Average the integrand over $\omega$ and $-\omega$. The logarithm becomes $\frac12\ln[(\beta^2-q(x))/(1-q(x))]$, free of $\omega$, and the integral vanishes by step 1.

**3. Uniformity.** By superposition and step 2, $e_{\beta E}(x)=e_E(x)$ in $E$. By scaling, $e_{\beta E}(x)=e_E(x/\beta)$. So $e_E(x)=e_E(x/\beta)$ for all $\beta>1$. The strain is continuous in the interior, and $\beta\to\infty$ gives $e_E(x)=e_E(0)$.

**4. Mean exterior strain at the surface.** Integrate the strain caused by $E$ over $D$ and exchange the integrations:

$$\int_DdV\int_EdV'\,P(x-x')e^*=\int_EdV'\int_DdV\,P(x'-x)e^*=0,$$

by evenness and step 2. The exchange is allowed because the inner integral of $|x-x'|^{-3}$ grows logarithmically at the common surface, which is integrable.

Write $x_i=\rho a_iy_i$ with $|y|=1$, so $dV=a_1a_2a_3\,\rho^2d\rho\,dy$. Divide by the volume of $D$ and let $\beta\to1$:

$$\frac1{4\pi}\int_{|y|=1}e^{\rm out}(y)\,dy=0 .$$

**5. Jump.** Let $n$ be the outward normal. Continuity of displacement gives $u^{\rm out}_{k,l}-u^{\rm in}_{k,l}=b_kn_l$. Continuity of traction gives $Q_{ik}b_k=-n_jC_{ijmn}e^*_{mn}$. Therefore

$$e^{\rm out}=e^{\rm in}-\Gamma(n)e^* .$$

Since $e^{\rm in}$ is uniform, step 4 yields

$$e^{\rm in}=\frac1{4\pi}\int_{|y|=1}\Gamma(n(y))e^*\,dy .$$

**6. From surface points to normals.** The normal at $y$ is parallel to $(y_1/a_1,y_2/a_2,y_3/a_3)$, so $y_i=a_in_i/\zeta$. The map $n_i\mapsto a_in_i$ takes a cone of volume $dn/3$ to one of volume $\zeta^3dy/3$, and multiplies volume by $a_1a_2a_3$. Hence $dy=a_1a_2a_3\,\zeta^{-3}dn$, and the stated $S$ results.

**7. Energy.** Far away $u$ falls as $|x|^{-2}$ and $\sigma$ as $|x|^{-3}$, so equilibrium and Gauss's theorem give $\int\sigma:e\,dV=0$ over all space. Thus

$$W=\frac12\int\sigma:(e-e^*\chi)\,dV=-\frac12\int_E\sigma:e^*\,dV .$$

Inside, $\sigma=C:(S-I):e^*$, which gives the energy formula.

## What each route assumes

Both assume linear elasticity, an unbounded medium, the same $C$ inside and outside, a bonded interface and uniform $e^*$.

| | Route 1 | Route 2 |
|---|---|---|
| Condition at infinity | square-integrable strain | $u\to0$ |
| Property of the operator | $Q(n)$ invertible, $\Gamma$ bounded and even | $G$ even, of degree $-1$ |
| Property of the ellipsoid | section area quadratic in $s$ | chord products with a common ratio |
| Regularity | inversion as distributions | continuous strain inside and up to the surface from outside |
| Source of $\Gamma$ | equilibrium of a plane wave | displacement and traction at the interface |

## Prolate spheroid in aluminium

Take $a_1=a_2$ and $a_3/a_1=g=$ 5. The compiled constants of Al (D. N. Blaschke, room temperature) are $C_{11}=$ 106.75 GPa, $C_{12}=$ 60.41 GPa, $C_{44}=$ 28.34 GPa. Isotropic Al here means the medium with their Voigt averages:

$$\kappa=\frac{C_{11}+2C_{12}}{3},\qquad \mu=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad \nu=\frac{3\kappa-2\mu}{2(3\kappa+\mu)} .$$

The values are $\kappa=$ 75.9 GPa, $\mu=$ 26.3 GPa, $\nu=$ 0.345.

**Tensor components.** For an isotropic medium,

$$\Omega_{ik}=\frac1\mu\Big[\delta_{ik}-\frac{n_in_k}{2(1-\nu)}\Big],\qquad \Gamma_{3333}=\frac{(2-\nu)n_3^2-n_3^4}{1-\nu} .$$

Let $\langle\cdot\rangle$ be the mean with weight $a_1a_2a_3/(4\pi\zeta^3)$. With $t=y_3$ and $D=g^2-(g^2-1)t^2$, step 6 of Route 2 gives $n_3^2=t^2/D$. The integrals over $0<t<1$ are

$$\int\frac{dt}D=\frac{\operatorname{arcosh}g}{g\sqrt{g^2-1}},\qquad \int\frac{dt}{D^2}=\frac1{2g^2}\Big(1+\int\frac{dt}D\Big).$$

Since $t^2=(g^2-D)/(g^2-1)$,

$$N=\langle n_3^2\rangle=\frac1{g^2-1}\Big(\frac{g\operatorname{arcosh}g}{\sqrt{g^2-1}}-1\Big),\qquad \langle n_3^4\rangle=\frac{1-3\langle n_3^2\rangle}{2(g^2-1)} .$$

Thus $N=$ 0.0558 and

$$S_{3333}=\frac{(2-\nu)N-\langle n_3^4\rangle}{1-\nu},$$

which equals 0.115.

**Hot spheroid.** Let the spheroid be warmer than the rest by an assumed $\Delta T=$ 10 K, with $C$ unchanged. The compiled linear expansion is $\alpha=$ 23.1 ppm/K (Kaye and Laby Online, NPL, 293 K), so $e^*_{ij}=\epsilon\delta_{ij}$ with $\epsilon=\alpha\Delta T=$ 231 ppm. From $C_{klmm}=3\kappa\delta_{kl}$,

$$\Gamma e^*=\frac{1+\nu}{1-\nu}\,\epsilon\,n\otimes n,$$

$$e_{33}=\frac{1+\nu}{1-\nu}N\epsilon,\qquad e_{11}=e_{22}=\frac{1+\nu}{1-\nu}\,\frac{1-N}2\,\epsilon .$$

| Interior quantity | Along the axis | Across the axis |
|---|---|---|
| strain (ppm) | 26.5 | 224 |
| stress (MPa) | −23.5 | −13.2 |

Both stresses are compressive, the axial one more strongly. The trace of $e$ does not contain $N$, and the energy formula becomes

$$\frac WV=\frac{3\kappa(1-2\nu)}{1-\nu}\,\epsilon^2,$$

or 5750 J/m³, independent of the ellipsoid's shape.

**Cubic crystal.** Keep the compiled cubic constants and align the spheroid with the cube axes. Then $Q$ is a diagonal matrix plus a multiple of $n\otimes n$:

$$Q_{ik}=d_i\delta_{ik}+(C_{12}+C_{44})n_in_k,\qquad d_i=C_{44}+(C_{11}-C_{12}-2C_{44})n_i^2$$

(no sum over $i$). Solving $Qb=n$ gives $b=\Omega n$ and

$$e_{33}=3\kappa\epsilon\left\langle\frac{n_3^2/d_3}{1+(C_{12}+C_{44})\sum_i n_i^2/d_i}\right\rangle .$$

For the same $\Delta T$ this is 23.6 ppm, against 26.5 ppm in the isotropic medium.